# Two-flexural-phonon resistivity of unstrained suspended graphene: the logarithm and its cutoff: test program

```python
# Two-flexural-phonon resistivity of a suspended, tension-free Dirac sheet.
# Result under test (first-harmonic solution of the Boltzmann equation):
#   rho = (kB T)^2 Lam / (8 pi e^2 hbar v^2 kappa^2 n)
#   harmonic sheet (in-plane and flexural fields independent):
#     Lam = (gA^2 + gs^2 F1) ln(kF/qc) + gs^2 F0
#   in-plane lattice relaxed around the flexural strain (no logarithm):
#     Lam = (3/8) [ (1+nu)^2 gA^2/2 + (1-nu)^2 gs^2 F1 ]
# kappa bending rigidity, gs bare scalar coupling, gA gauge coupling,
# qc infrared cutoff, nu = lam/(lam+2mu), F1 and F0 screened angular averages.
# L and T label directions along and across the momentum transfer Q.
import numpy as np
from scipy import constants as sc

pi, hbar, kB, e = np.pi, sc.hbar, sc.k, sc.e

# ---------- rough typical parameters of suspended graphene ----------
kappa = 1.1 * e            # J
mass_density = 7.6e-7      # kg/m^2
lam, mu = 50.0, 150.0      # N/m
v = 1.0e6                  # m/s
gs, gA = 20.0 * e, 5.0 * e
n, T, length = 1.0e16, 1.0, 2.0e-6

kF = np.sqrt(pi * n)
alpha = np.sqrt(kappa / mass_density)
young = 4 * mu * (lam + mu) / (lam + 2 * mu)
nu = lam / (lam + 2 * mu)
alpha_g = e**2 / (4 * pi * sc.epsilon_0 * hbar * v)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def pair_grid(eps, nt=120):
    """Points q and weights for Q=1, both |q|,|Q-q|>eps (swap symmetry used)."""
    t, wt = gauss(np.log(eps), np.log(0.5), nt)
    ph = 2 * pi * np.arange(64) / 64
    r = np.exp(t)[:, None]
    x1, y1 = r * np.cos(ph), r * np.sin(ph)
    w1 = r**2 * wt[:, None] * (2 * pi / 64) * np.ones_like(x1)
    a, wa = gauss(0, pi / 2, 80)
    s, ws = gauss(0, 1, 80)
    a, wa = a[:, None], wa[:, None]
    width = 2 * pi - 2 * a
    phi = a + width * s
    r = 1 / (2 * np.cos(a))
    x2, y2 = r * np.cos(phi), r * np.sin(phi)
    w2 = r * np.sin(a) / (2 * np.cos(a)**2) * wa * ws * width
    join = lambda u, w: np.concatenate([u.ravel(), w.ravel()])
    return join(x1, x2), join(y1, y2), 2 * join(w1, w2)


def screening(theta):
    return 1 + 2 * alpha_g / np.sin(theta / 2)


# ---------- test: infrared logarithms and their constants ----------
eps = 1e-4
qL, qT, w = pair_grid(eps)
pL = 1 - qL
q2, p2 = qL**2 + qT**2, pL**2 + qT**2
trace = qL * pL - qT**2
diff = qL * pL + qT**2
shear = qT * (pL - qL)
kernel = w / (q2 * p2)**2
log_const = lambda f: np.sum(kernel * f) / (2 * pi) - np.log(1 / eps)
c_trace, c_diff = log_const(trace**2), log_const(diff**2)
c_shear, c_cross = log_const(shear**2), log_const(trace * diff)
assert np.allclose([c_trace, c_diff, c_shear, c_cross],
                   [0, 0.5, -0.5, -0.5], atol=1e-4)
I_trans = np.sum(kernel * qT**4)
assert abs(I_trans - 3 * pi / 4) < 1e-4

# a tension-like soft cutoff must give the same constant as the sharp one
qLs, qTs, ws = pair_grid(1e-7, 200)
q2s, p2s = qLs**2 + qTs**2, (1 - qLs)**2 + qTs**2
soft = 1e-3
c_soft = np.sum(ws * (qLs * (1 - qLs) - qTs**2)**2 / (
    q2s * p2s * (q2s + soft**2) * (p2s + soft**2))) / (2 * pi) - np.log(1 / soft)
assert abs(c_soft) < 1e-3

# ---------- test: random membranes against the Gaussian contraction ----------
N = 24
m = np.fft.fftfreq(N) * N
kx, ky = np.meshgrid(m, m, indexing="ij")
k2 = kx**2 + ky**2
mask = (abs(kx) <= 5) & (abs(ky) <= 5) & (k2 > 0)
G = np.where(mask, 1 / np.where(k2 > 0, k2, 1)**2, 0)
rng = np.random.default_rng(5)
pos = 2 * pi * np.arange(N) / N
X, Y = np.meshgrid(pos, pos, indexing="ij")
phase = np.exp(-1j * (2 * X + Y))
tx, ty = -1 / np.sqrt(5), 2 / np.sqrt(5)
acc, frozen = [], 0.0
for batch in range(4):
    H = np.fft.fft2(rng.normal(size=(3000, N, N))) / N * np.sqrt(G)
    hx = np.fft.ifft2(1j * kx * H).real * N**2
    hy = np.fft.ifft2(1j * ky * H).real * N**2
    full = (0.5 * (hx**2 + hy**2) * phase).mean(axis=(1, 2))
    tran = (0.5 * (tx * hx + ty * hy)**2 * phase).mean(axis=(1, 2))
    acc.append([np.mean(abs(full)**2), np.mean(abs(tran)**2)])
    if batch == 0:  # energy cost of one frozen ripple with wavevector (2,0)
        gx = -2 * np.sqrt(2) * np.sin(2 * X)
        fxx = np.fft.fft2(2 * hx * gx) / N**2
        fxy = np.fft.fft2(hy * gx) / N**2
        fT = (ky**2 * fxx - 2 * kx * ky * fxy) / np.where(k2 > 0, k2, 1)
        frozen = np.mean(np.sum(abs(fT)**2, axis=(1, 2))) / 8
sampled = np.mean(acc, axis=0)
expected, ripple = np.zeros(2), 0.0
for i in range(-5, 6):
    for j in range(-5, 6):
        a, b = 2 - i, 1 - j
        if (i or j) and (a or b) and abs(a) <= 5 and abs(b) <= 5:
            gg = 1 / ((i * i + j * j) * (a * a + b * b))**2
            expected += 0.5 * gg * np.array([
                (i * a + j * b)**2,
                ((tx * i + ty * j) * (tx * a + ty * b))**2])
        if (i or j) and (i + 2 or j):
            Q2 = (i + 2)**2 + j**2
            ripple += 0.5 * (2 * j)**4 / Q2**2 / (i * i + j * j)**2
# statistical error is one to two percent
assert np.all(abs(sampled / expected - 1) < 0.07)
assert abs(frozen / ripple - 1) < 0.07

# ---------- angular averages ----------
th, wth = gauss(0, pi, 300)
wth = wth / pi
log2s = np.log(2 * np.sin(th / 2))
assert abs(np.sum(wth * log2s)) < 1e-4
assert abs(np.sum(wth * np.cos(th / 2)**2 * log2s) + 0.25) < 1e-4
scr = np.cos(th / 2)**2 / screening(th)**2
F1, F0 = np.sum(wth * scr), np.sum(wth * scr * log2s)


def lam_harmonic(ratio):
    return (gA**2 + gs**2 * F1) * np.log(ratio) + gs**2 * F0


lam_relaxed = 3 / 8 * ((1 + nu)**2 * gA**2 / 2 + (1 - nu)**2 * gs**2 * F1)


def rho_closed(big_lam, temp=T):
    return (kB * temp)**2 * big_lam / (8 * pi * e**2 * hbar * v**2 * kappa**2 * n)


def kernel_harmonic(phi0, theta, ratio):
    ell = np.log(2 * ratio * np.sin(theta / 2))
    a = gs * np.cos(theta / 2) / screening(theta)
    c, s = np.cos(3 * phi0), np.sin(3 * phi0)
    return (a**2 * ell + gA**2 * ((ell + 0.5) * c**2 + (ell - 0.5) * s**2)
            - 2 * a * gA * (ell - 0.5) * c)


def kernel_relaxed(phi0, theta):
    a = gs * (1 - nu) * np.cos(theta / 2) / screening(theta)
    return 3 / 8 * (a + gA * (1 + nu) * np.cos(3 * phi0))**2


# ---------- test: golden rule with explicit spinors ----------
stiff = np.array([[lam + 2 * mu, lam, 0], [lam, lam + 2 * mu, 0], [0, 0, 4 * mu]])
inplane_modes = np.array([[1, 0], [0, 0], [0, 0.5]])
relax = np.eye(3) - inplane_modes @ np.linalg.solve(
    inplane_modes.T @ stiff @ inplane_modes, inplane_modes.T @ stiff)


def golden_rule(ratio, response):
    """Angular kernel on a mesh and resistivity for kF/qc = ratio."""
    theta, wt = gauss(0, pi, 40)
    phis = 2 * pi * np.arange(14) / 14
    out = np.zeros((40, 14))
    for i, t in enumerate(theta):
        x, y, wq = pair_grid(1 / (ratio * 2 * np.sin(t / 2)), 60)
        px = 1 - x
        strain = response @ np.array([x * px, -y * y, 0.5 * (y * px - x * y)])
        wgt = wq / ((x**2 + y**2) * (px**2 + y**2))**2
        for j, f in enumerate(phis):
            ket = np.array([1, np.exp(1j * (f - t / 2))]) / np.sqrt(2)
            bra = np.array([1, np.exp(-1j * (f + t / 2))]) / np.sqrt(2)
            one = bra @ ket
            sx = bra @ np.array([ket[1], ket[0]])
            sy = bra @ np.array([-1j * ket[1], 1j * ket[0]])
            fQ = f + pi / 2
            D, S = strain[0] - strain[1], 2 * strain[2]
            ax = D * np.cos(2 * fQ) - S * np.sin(2 * fQ)
            ay = -(D * np.sin(2 * fQ) + S * np.cos(2 * fQ))
            amp = (gs * one / screening(t) * (strain[0] + strain[1])
                   + gA * (ax * sx + ay * sy))
            out[i, j] = np.sum(wgt * abs(amp)**2) / (2 * pi)
    Q = 2 * kF * np.sin(theta / 2)
    mean = np.sum(wt / pi * (1 - np.cos(theta)) * out.mean(axis=1) / (4 * pi * Q**2))
    rate = kF / (hbar**2 * v) * (kB * T / kappa)**2 * mean
    return theta[:, None], phis[None, :], out, pi * hbar * rate / (e**2 * v * kF)


worst = 0.0
for ratio in (1e4, 1e5):
    t, f, W, rho_num = golden_rule(ratio, np.eye(3))
    good = t[:, 0] > 0.05
    ref = kernel_harmonic(f, t, ratio)
    assert np.allclose(W[good], ref[good], rtol=2e-3, atol=2e-3 * gA**2)
    dev = abs(rho_num / rho_closed(lam_harmonic(ratio)) - 1)
    worst = max(worst, dev)
    assert dev < 3e-3
t, f, W, rho_num = golden_rule(1e5, relax)
assert np.allclose(W, kernel_relaxed(f, t), rtol=2e-3, atol=2e-3 * gA**2)
dev_relaxed = abs(rho_num / rho_closed(lam_relaxed) - 1)
assert dev_relaxed < 3e-3


# ---------- full anisotropic Boltzmann solution on the Fermi circle ----------
def boltzmann_ratio(kern, nmax):
    """Resistivity of the full solution over the first-harmonic value."""
    theta, wt = gauss(0, pi, 160)
    phi = 2 * pi * np.arange(160) / 160
    P, A = np.meshgrid(phi, theta, indexing="ij")
    W = kern(P, A) / np.sin(A / 2)**2 * wt[None, :]
    jumps = []
    for k in range(1, nmax + 1):
        for fn in (np.cos, np.sin):
            jumps.append((fn(k * (P - A / 2)) - fn(k * (P + A / 2))).ravel())
    J = np.array(jumps)
    M = (J * W.ravel()) @ J.T
    unit = np.zeros(len(M))
    unit[0] = 1
    return 1 / (M[0, 0] * np.linalg.solve(M, unit)[0])


q_size = 2 * pi / length
q_star = np.sqrt(3 * young * kB * T / (16 * pi * kappa**2))


def kern_h(p, a):
    """Harmonic kernel; the log form is cut at zero near and below the cutoff."""
    return np.maximum(kernel_harmonic(p, a, kF / q_size), 0.0)


ani_h, ani_r = boltzmann_ratio(kern_h, 36), boltzmann_ratio(kernel_relaxed, 36)
shift = max(abs(ani_h - boltzmann_ratio(kern_h, 18)),
            abs(ani_r - boltzmann_ratio(kernel_relaxed, 18)))
assert shift < 5e-3 and ani_h <= 1 + 1e-9 and ani_r <= 1 + 1e-9


# ---------- size of neglected effects ----------
def quantum_factor(x1, x2):
    """Bose occupation and energy transfer relative to the classical limit."""
    x1, x2 = np.minimum(x1, 100), np.minimum(x2, 100)
    n1, n2 = 1 / np.expm1(x1), 1 / np.expm1(x2)
    s, d = x1 + x2, x1 - x2
    safe = np.where(abs(d) < 1e-9, 1.0, d)
    gain = np.where(abs(d) < 1e-9, 1.0, safe / -np.expm1(-safe))
    return x1 * x2 / 2 * (n1 * n2 * s / -np.expm1(-s) + n1 * (n2 + 1) * gain)


assert abs(quantum_factor(0.01, 0.02) - 1) < 1e-3
tq, wq = gauss(0, pi, 40)
weight = wq * ((1 + nu)**2 * gA**2 / 2
               + (1 - nu)**2 * gs**2 * np.cos(tq / 2)**2 / screening(tq)**2)
quant, anharm = [], []
base = ws * qTs**4 / (q2s * p2s)
for angle in tq:
    Q = 2 * kF * np.sin(angle / 2)
    xi = hbar * alpha * Q**2 / (kB * T)
    quant.append(np.sum(kernel * qT**4 * quantum_factor(xi * q2, xi * p2)) / I_trans)
    s2 = (q_star / Q)**2
    bend = np.sum(base / ((q2s + s2) * (p2s + s2))) / (3 * pi / 4)
    anharm.append(bend / (1 + 0.5 * s2 * bend))
quantum_mean = np.sum(weight * quant) / np.sum(weight)
anharm_mean = np.sum(weight * anharm) / np.sum(weight)

cL, cT = np.sqrt((lam + 2 * mu) / mass_density), np.sqrt(mu / mass_density)


def rho_inplane(temp):
    """First-harmonic rho (upper bound) from one in-plane phonon, same couplings."""
    Q = 2 * kF * np.sin(th / 2)

    def bose(c):
        x = hbar * c * Q / (kB * temp)
        return x**2 * np.exp(-x) / np.expm1(-x)**2
    SL = kB * temp / (lam + 2 * mu) * bose(cL)
    ST = kB * temp / mu * bose(cT)
    mean = np.sum(wth * (1 - np.cos(th)) * (gA**2 * (SL + ST) / 2 + gs**2 * scr * SL))
    return pi * hbar / (e**2 * v * kF) * kF / (hbar**2 * v) * mean


T_BG = hbar * alpha * (2 * kF)**2 / kB
T_star = 16 * pi * kappa**2 * kF**2 / (3 * young * kB)
rho_size = rho_closed(lam_harmonic(kF / q_size))
rho_star = rho_closed(lam_harmonic(kF / q_star))
rho_rel = rho_closed(lam_relaxed)
strain_max = kappa * kF**2 / (2 * (lam + mu))
mobility = 1e4 / (n * e * rho_rel)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("bending rigidity", kappa / e, "eV")
show("mass density", mass_density, "kg/m2")
show("Lame lambda", lam, "N/m")
show("Lame mu", mu, "N/m")
show("Young modulus 2D", young, "N/m")
show("Poisson ratio", nu)
show("Dirac velocity", v, "m/s")
show("bare scalar coupling", gs / e, "eV")
show("gauge coupling", gA / e, "eV")
show("density", n * 1e-4, "cm^-2")
show("temperature", T, "K")
show("sample length", length * 1e6, "um")
show("kF", kF * 1e-9, "nm^-1")
show("Fermi energy", hbar * v * kF / e, "eV")
show("EF/kBT", hbar * v * kF / (kB * T))
show("flexural alpha", alpha, "m2/s")
show("Coulomb constant alpha_g", alpha_g)
show("screening at 2kF", screening(pi))
show("F1", F1)
show("F0", F0)
show("log constant, trace", c_trace, fmt=".4f")
show("log constant, LL-TT", c_diff, fmt=".4f")
show("log constant, 2LT", c_shear, fmt=".4f")
show("log constant, cross", c_cross, fmt=".4f")
show("log constant, trace, soft cutoff", c_soft, fmt=".4f")
show("transverse integral", I_trans, fmt=".5f")
show("sampled/predicted, trace", sampled[0] / expected[0])
show("sampled/predicted, transverse", sampled[1] / expected[1])
show("sampled/predicted, ripple energy", frozen / ripple)
show("golden rule deviation, harmonic", worst, fmt=".1e")
show("golden rule deviation, relaxed", dev_relaxed, fmt=".1e")
show("size cutoff 2pi/L", q_size * 1e-9, "nm^-1")
show("anharmonic q_*", q_star * 1e-9, "nm^-1")
show("ln(kF/q_size)", np.log(kF / q_size))
show("ln(kF/q_*)", np.log(kF / q_star))
show("Lambda harmonic, size cutoff", lam_harmonic(kF / q_size) / e**2, "eV2")
show("Lambda harmonic, q_* cutoff", lam_harmonic(kF / q_star) / e**2, "eV2")
show("Lambda relaxed", lam_relaxed / e**2, "eV2")
show("rho harmonic, size cutoff", rho_size * 1e3, "mOhm")
show("rho harmonic, q_* cutoff", rho_star * 1e3, "mOhm")
show("rho relaxed", rho_rel * 1e3, "mOhm")
show("mobility for rho relaxed", mobility, "cm2/Vs")
show("full/first-harmonic rho, harmonic", ani_h)
show("full/first-harmonic rho, relaxed", ani_r)
show("shift, 18 to 36 harmonics", shift, fmt=".1e")
show("T_BG flexural", T_BG, "K")
show("T_* where q_*=kF", T_star, "K")
show("T_*/T_BG", T_star / T_BG)
show("quantum factor, relaxed", quantum_mean)
show("anharmonic factor estimate, relaxed", anharm_mean)
show("alpha*2kF/cT", alpha * 2 * kF / cT)
show("strain giving cutoff kF", strain_max)
show("in-plane one-phonon rho at 1 K, first harmonic (upper bound)", rho_inplane(1.0) * 1e3, "mOhm")
show("in-plane one-phonon rho at 300 K, first harmonic (upper bound)", rho_inplane(300.0), "Ohm")
show("q_*/kF at 300 K", q_star * np.sqrt(300 / T) / kF)
show("relaxed law carried to 300 K (invalid)", rho_closed(lam_relaxed, 300.0), "Ohm")
print("OK")
```

Output:

```
bending rigidity: 1.1 eV
mass density: 7.6e-07 kg/m2
Lame lambda: 50 N/m
Lame mu: 150 N/m
Young modulus 2D: 342.9 N/m
Poisson ratio: 0.1429
Dirac velocity: 1e+06 m/s
bare scalar coupling: 20 eV
gauge coupling: 5 eV
density: 1e+12 cm^-2
temperature: 1 K
sample length: 2 um
kF: 0.1772 nm^-1
Fermi energy: 0.1167 eV
EF/kBT: 1354
flexural alpha: 4.816e-07 m2/s
Coulomb constant alpha_g: 2.188
screening at 2kF: 5.375
F1: 0.004916
F0: 0.001086
log constant, trace: -0.0000
log constant, LL-TT: 0.5000
log constant, 2LT: -0.5000
log constant, cross: -0.5000
log constant, trace, soft cutoff: -0.0000
transverse integral: 2.35619
sampled/predicted, trace: 1.002
sampled/predicted, transverse: 0.9932
sampled/predicted, ripple energy: 1.007
golden rule deviation, harmonic: 3.9e-05
golden rule deviation, relaxed: 3.1e-08
size cutoff 2pi/L: 0.003142 nm^-1
anharmonic q_*: 0.09537 nm^-1
ln(kF/q_size): 4.033
ln(kF/q_*): 0.6198
Lambda harmonic, size cutoff: 109.2 eV2
Lambda harmonic, q_* cutoff: 17.15 eV2
Lambda relaxed: 6.664 eV2
rho harmonic, size cutoff: 25.28 mOhm
rho harmonic, q_* cutoff: 3.97 mOhm
rho relaxed: 1.543 mOhm
mobility for rho relaxed: 4.045e+09 cm2/Vs
full/first-harmonic rho, harmonic: 0.9533
full/first-harmonic rho, relaxed: 0.8044
shift, 18 to 36 harmonics: 2.6e-03
T_BG flexural: 0.4622 K
T_* where q_*=kF: 3.454 K
T_*/T_BG: 7.472
quantum factor, relaxed: 0.9243
anharmonic factor estimate, relaxed: 0.5387
alpha*2kF/cT: 0.01215
strain giving cutoff kF: 1.384e-05
in-plane one-phonon rho at 1 K, first harmonic (upper bound): 0.02332 mOhm
in-plane one-phonon rho at 300 K, first harmonic (upper bound): 15.33 Ohm
q_*/kF at 300 K: 9.32
relaxed law carried to 300 K (invalid): 138.9 Ohm
OK
```
